# Debugging a numerical check: Dispersive Transit Times Do Not Define a Material Mobility

```python
"""Dispersive transit time of hopping carriers.

Result under test: for wait survival ~ t**(-alpha), alpha < 1, (nu*t_T)**(1-alpha) >> 1,
    t_T = u_T * (C*n)**(1/alpha) / nu,   n = L/(a*b),
    C = pi*alpha/sin(pi*alpha),
    u_T = (Gamma(1+alpha)/(2*Gamma(1-alpha)))**(1/(2*alpha)),
so t_T ~ (L**2/V)**(1/alpha) at weak bias, and L**2/(V*t_T) is no constant.
Symbols: L thickness, V voltage, E = V/L field, a hop length, nu attempt rate,
b = tanh(e*E*a/(2*k*T)) net forward bias per hop, alpha = T/T0,
M = a*b*nu**alpha/(C*E) generalized mobility.
Waits: rate nu*r, r = exp(-depth/kT), r**alpha uniform on (0,1); redrawn at every hop, which the V law needs.
"""
import numpy as np
from scipy.constants import e, k
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gamma

rng = np.random.default_rng(12345)
T, T0, a, nu = 300.0, 500.0, 1e-9, 1e12
alpha = T / T0
C = np.pi * alpha / np.sin(np.pi * alpha)


def invert(transform, t, nodes=20):
    """Inverse Laplace transform on a fixed Talbot contour."""
    r = 2 * nodes / (5 * t)
    th = np.arange(1, nodes) * np.pi / nodes
    cot = 1 / np.tan(th)
    s = r * th * (cot + 1j)
    weight = 1 + 1j * (th + (th * cot - 1) * cot)
    first = 0.5 * np.exp(r * t) * transform(np.array([r + 0j]))[0].real
    return r / nodes * (first + np.sum((np.exp(t * s) * transform(s) * weight).real))


def one_minus_psi(s):
    """1 - Laplace transform of the waiting-time density; s in units of nu."""
    total = C * s**alpha
    for j in range(80):
        total = total - alpha * (-1)**j * s**(j + 1) / (j + 1 - alpha)
    return total


def exit_transform(s, sites, b):
    """Transform of the first-passage time density of the full lattice walk."""
    w = one_minus_psi(s)
    root = np.sqrt(b**2 + (1 - b**2) * w * (2 - w))
    return ((1 - root) / ((1 - b) * (1 - w)))**sites


def current_transform(s, sites, b):
    """Transform of I/Q for the full lattice walk, time in units of 1/nu."""
    w = one_minus_psi(s)
    return b * (1 - w) * (1 - exit_transform(s, sites, b)) / (sites * w)


def bias(L, V):
    return np.tanh(e * V / L * a / (2 * k * T))


def u_cross(al):
    return (gamma(1 + al) / (2 * gamma(1 - al)))**(1 / (2 * al))


def transit_formula(L, V):
    return u_cross(alpha) * (C * L / (a * bias(L, V)))**(1 / alpha) / nu


def lattice_current(L, V, t):
    """I/Q in 1/s at time t in s."""
    sites, b = round(L / a), bias(L, V)
    return nu * invert(lambda s: current_transform(s, sites, b), nu * t)


def tangent(L, V, t):
    lo, mid, hi = [np.log(lattice_current(L, V, t * f)) for f in (0.95, 1.0, 1.05)]
    return (hi - lo) / np.log(1.05 / 0.95), mid, np.log(t)


def transit_from_current(L, V):
    """Intersection of early and late log-log tangents of the lattice current."""
    guess = transit_formula(L, V)      # only places the two tangent windows
    s1, y1, x1 = tangent(L, V, 0.1 * guess)
    s2, y2, x2 = tangent(L, V, 1e5 * guess)
    return np.exp((y2 - y1 + s1 * x1 - s2 * x2) / (s1 - s2)), s1, s2


def simulate(sites, b, al, r_min, walkers, probes=()):
    """Direct walk: exit times and mean displacement/thickness at probe times."""
    clock, pos = np.zeros(walkers), np.zeros(walkers, dtype=int)
    exits, moved = [], np.zeros(len(probes))
    floor = r_min**al
    while clock.size:
        y = floor + (1 - floor) * (1 - rng.random(clock.size))
        clock = clock + rng.exponential(size=clock.size) / y**(1 / al)
        hop = np.where(rng.random(clock.size) < (1 + b) / 2, 1, -1)
        pos = pos + hop
        for j, t in enumerate(probes):
            moved[j] += hop[clock <= t].sum()
        done = pos >= sites
        exits.append(clock[done])
        clock, pos = clock[~done], pos[~done]
    return np.concatenate(exits), moved / (walkers * sites)


# Waiting-time law and its transform from their defining integrals
tau = 1e3
survival = quad(lambda y: np.exp(-tau * y**(1 / alpha)), 0, 1,
                points=[0.01, 0.03, 0.1], limit=200)[0]
assert abs(survival / (gamma(1 + alpha) * tau**-alpha) - 1) < 1e-6
for s in (0.01 + 0j, 0.02 + 0.05j):
    parts = [quad(lambda y: getattr(s / (s + y**(1 / alpha)), part), 0, 1,
                  points=[0.03, 0.1, 0.3], limit=200)[0] for part in ("real", "imag")]
    assert abs(parts[0] + 1j * parts[1] - one_minus_psi(s)) < 1e-7

# Universal current: closed form at alpha = 1/2, and asymptotes at this alpha
for u in (0.05, 0.25, 2.0):
    numeric = invert(lambda s: (1 - np.exp(-np.sqrt(s))) / np.sqrt(s), u)
    assert abs(numeric / ((1 - np.exp(-1 / (4 * u))) / np.sqrt(np.pi * u)) - 1) < 1e-6
assert abs(u_cross(0.5) - 0.25) < 1e-12


def universal(u):
    return invert(lambda s: (1 - np.exp(-s**alpha)) / s**alpha, u)


assert abs(universal(0.02) * gamma(alpha) * 0.02**(1 - alpha) - 1) < 1e-4
late = alpha * 1e5**(-1 - alpha) / (2 * gamma(1 - alpha))
assert abs(universal(1e5) / late - 1) < 2e-3   # next term is of order u**-alpha

# Direct random walk against the lattice transforms (sampling error below 0.006)
walkers, b_mc, probes = 8000, 0.3, (2e3, 8e3, 4e4)
exits_thin, moved = simulate(60, b_mc, alpha, 0.0, walkers, probes)
for t, shift in zip(probes, moved):
    left = invert(lambda s: exit_transform(s, 60, b_mc) / s, t)
    charge = invert(lambda s: current_transform(s, 60, b_mc) / s, t)
    assert abs(np.mean(exits_thin <= t) - left) < 0.025
    assert abs(shift - charge) < 0.02

# Thickness exponent of the median exit time: dispersive, alpha > 1, cut-off tail
exits_thick, _ = simulate(240, b_mc, alpha, 0.0, walkers)
exponents = [np.log(np.median(exits_thick) / np.median(exits_thin)) / np.log(4)]
for al, r_min in ((3.0, 0.0), (alpha, 0.01)):
    med = [np.median(simulate(m, b_mc, al, r_min, walkers)[0]) for m in (60, 240)]
    exponents.append(np.log(med[1] / med[0]) / np.log(4))
assert abs(exponents[0] - 1 / alpha) < 0.1     # short walks: finite-size shift
assert abs(exponents[1] - 1) < 0.06 and abs(exponents[2] - 1) < 0.08

# Transit times read from full lattice currents
um = 1e-6
cases = [(2, 10), (2, 20), (4, 10), (4, 20), (4, 40), (8, 20), (8, 40)]
M_weak = e * a**2 * nu**alpha / (2 * k * T * C)
read, mob, gen = {}, {}, {}
print(f"T = {T:.0f} K, T0 = {T0:.0f} K, alpha = {alpha:.3f}")
print(f"hop length a = {a*1e9:.1f} nm, attempt rate nu = {nu:.1e} 1/s")
print(f"kT/e = {k*T/e*1e3:.3f} mV, C = {C:.4f}, u_T = {u_cross(alpha):.4f}")
print("L(um) V(V) E(V/um) t_T formula(us) t_T current(us) mu_app(cm2/Vs) M(cm2/V/s^alpha)")
for Lu, V in cases:
    L = Lu * um
    read[Lu, V], early_slope, late_slope = transit_from_current(L, V)
    t = read[Lu, V]
    mob[Lu, V] = 1e4 * L**2 / (V * t)
    gen[Lu, V] = 1e4 * L**2 / (V * (t / u_cross(alpha))**alpha)
    print(f"{Lu:3d} {V:4d} {V/Lu:6.2f} {transit_formula(L, V)*1e6:10.3f} "
          f"{t*1e6:10.3f} {mob[Lu, V]:.3e} {gen[Lu, V]:.4f}")
    assert abs(t / transit_formula(L, V) - 1) < 0.03   # finite time and kT/eV terms
    assert abs(gen[Lu, V] / (1e4 * M_weak) - 1) < 0.03
    assert abs(early_slope - (alpha - 1)) < 0.01
    assert abs(late_slope + 1 + alpha) < 0.01


def slope(keys, xs):
    return np.polyfit(np.log(xs), np.log([read[key] for key in keys]), 1)[0]


slope_V = slope([(4, 10), (4, 20), (4, 40)], [10, 20, 40])
slope_L_V = slope([(2, 20), (4, 20), (8, 20)], [2, 4, 8])
slope_L_E = slope([(2, 10), (4, 20), (8, 40)], [2, 4, 8])
# tanh bends by about one per cent at the highest field used
assert abs(slope_V + 1 / alpha) < 0.04
assert abs(slope_L_V - 2 / alpha) < 0.04
assert abs(slope_L_E - 1 / alpha) < 0.04

# One current shape for all thicknesses and voltages
for ratio in (0.3, 1.0, 3.0):
    shape = [transit_formula(L * um, V) * lattice_current(L * um, V,
             ratio * transit_formula(L * um, V)) for L, V in cases]
    assert max(shape) / min(shape) < 1.03

L, V = 4 * um, 20
b = bias(L, V)
print(f"Reference film 4 um, 20 V: bias b = {b:.5f}, hops n = {L/(a*b):.4e}")
print(f"theta = {transit_formula(L, V)/u_cross(alpha)*1e6:.3f} us")
print(f"weak-bias M = {1e4*M_weak:.4f} cm2/(V s^alpha)")
print(f"current slopes, last film: early {early_slope:.4f}, late {late_slope:.4f}")
print(f"dln t_T/dln V at fixed L = {slope_V:.4f}; law {-1/alpha:.4f}")
print(f"dln t_T/dln L at fixed V = {slope_L_V:.4f}; law {2/alpha:.4f}")
print(f"dln t_T/dln L at fixed E = {slope_L_E:.4f}; law {1/alpha:.4f}")
wrong = (8 * um)**2 / (40 * mob[2, 10] * 1e-4)
print(f"8 um, 40 V predicted with 2 um, 10 V mobility: {wrong*1e6:.3f} us")
print(f"true/predicted transit time = {read[8, 40]/wrong:.3f}")
print(f"mu_app ratio 8 um/2 um at 5 V/um = {mob[8, 40]/mob[2, 10]:.4f}")
print(f"mu_app ratio 40 V/10 V at 4 um = {mob[4, 40]/mob[4, 10]:.4f}")


def exited(u):
    return invert(lambda s: np.exp(-s**alpha) / s, u)


u_T = u_cross(alpha)
displaced = invert(lambda s: (1 - np.exp(-s**alpha)) / s**(1 + alpha), u_T)
print(f"fraction of carriers collected by t_T = {exited(u_T):.4f}")
print(f"fraction of total external charge passed by t_T = {displaced:.4f}")
for q in (0.1, 0.5, 0.9):
    u_q = brentq(lambda u: exited(u) - q, 0.05, 1e3)
    print(f"time for {100*q:.0f} % collected = {u_q/u_T:.3f} t_T")
print("Random-walk thickness exponents of median exit time (60 to 240 sites):")
print(f"alpha = {alpha:.1f}: {exponents[0]:.3f}; alpha = 3: {exponents[1]:.3f}")
print(f"alpha = {alpha:.1f}, slowest rate 0.01 nu: {exponents[2]:.3f}")
print("PASS")
```

It fails:

```
T = 300 K, T0 = 500 K, alpha = 0.600
hop length a = 1.0 nm, attempt rate nu = 1.0e+12 1/s
kT/e = 25.852 mV, C = 1.9820, u_T = 0.2631
L(um) V(V) E(V/um) t_T formula(us) t_T current(us) mu_app(cm2/Vs) M(cm2/V/s^alpha)
  2   10   5.00     12.886     13.147 3.043e-04 0.0000
  2   20  10.00      4.122      4.114 4.861e-04 0.0000
  4   10   2.50    129.378    130.570 1.225e-04 0.0000
  4   20   5.00     40.910     40.755 1.963e-04 0.0000
  4   40  10.00     13.086     13.080 3.058e-04 0.0000
  8   20   2.50    410.750    412.680 7.754e-05 0.0000
  8   40   5.00    129.882    123.823 1.292e-04 0.0000
Traceback (most recent call last):
  File "check.py", line 166, in <module>
    assert abs(t / transit_formula(L, V) - 1) < 0.03   # finite time and kT/eV terms
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The late-time current carried a small rounding error: the program rounded g, a number very close to one, before raising it to the large power m and subtracting to form 1−g^m, and the numerical inversion and the long tangent extrapolation amplified that error, which explains the irregular deviations of the tabulated transit times, up to 4.7 % for the 8 µm, 40 V film. The same lattice formula is now evaluated without the subtraction, through a rearranged 1−g with log1p and expm1, and a new test requires the late current to be the same for two inversion contours. The generalized mobility M had also been printed as 0.0000 because its format was too coarse, and it now appears in scientific notation. The physics, the tested quantities and all earlier tolerances are unchanged.

The change:

```diff
@@ -15,5 +15,5 @@
 from scipy.integrate import quad
 from scipy.optimize import brentq
-from scipy.special import gamma
+from scipy.special import expm1, gamma, log1p
 
 rng = np.random.default_rng(12345)
@@ -42,9 +42,18 @@
 
 
-def exit_transform(s, sites, b):
-    """Transform of the first-passage time density of the full lattice walk."""
+def log_exit_transform(s, sites, b):
+    """Log of the first-passage transform of the full lattice walk.
+
+    The one-site transform g solves g = p*z + q*z*g**2 with z = 1 - w;
+    1 - g is written without subtracting nearly equal numbers.
+    """
     w = one_minus_psi(s)
     root = np.sqrt(b**2 + (1 - b**2) * w * (2 - w))
-    return ((1 - root) / ((1 - b) * (1 - w)))**sites
+    one_minus_g = w * ((1 + b) * (2 - w) / (root + b) - 1) / (1 - w)
+    return sites * log1p(-one_minus_g)
+
+
+def exit_transform(s, sites, b):
+    return np.exp(log_exit_transform(s, sites, b))
 
 
@@ -52,5 +61,5 @@
     """Transform of I/Q for the full lattice walk, time in units of 1/nu."""
     w = one_minus_psi(s)
-    return b * (1 - w) * (1 - exit_transform(s, sites, b)) / (sites * w)
+    return -b * (1 - w) * expm1(log_exit_transform(s, sites, b)) / (sites * w)
 
 
@@ -67,8 +76,8 @@
 
 
-def lattice_current(L, V, t):
+def lattice_current(L, V, t, nodes=20):
     """I/Q in 1/s at time t in s."""
     sites, b = round(L / a), bias(L, V)
-    return nu * invert(lambda s: current_transform(s, sites, b), nu * t)
+    return nu * invert(lambda s: current_transform(s, sites, b), nu * t, nodes)
 
 
@@ -151,4 +160,11 @@
 cases = [(2, 10), (2, 20), (4, 10), (4, 20), (4, 40), (8, 20), (8, 40)]
 M_weak = e * a**2 * nu**alpha / (2 * k * T * C)
+
+# The late current must not depend on the inversion contour
+for Lu, V in cases:
+    t_late = 1e5 * transit_formula(Lu * um, V)
+    pair = [lattice_current(Lu * um, V, t_late, nodes) for nodes in (16, 20)]
+    assert abs(pair[0] / pair[1] - 1) < 1e-4
+
 read, mob, gen = {}, {}, {}
 print(f"T = {T:.0f} K, T0 = {T0:.0f} K, alpha = {alpha:.3f}")
@@ -163,5 +179,5 @@
     gen[Lu, V] = 1e4 * L**2 / (V * (t / u_cross(alpha))**alpha)
     print(f"{Lu:3d} {V:4d} {V/Lu:6.2f} {transit_formula(L, V)*1e6:10.3f} "
-          f"{t*1e6:10.3f} {mob[Lu, V]:.3e} {gen[Lu, V]:.4f}")
+          f"{t*1e6:10.3f} {mob[Lu, V]:.3e} {gen[Lu, V]:.3e}")
     assert abs(t / transit_formula(L, V) - 1) < 0.03   # finite time and kT/eV terms
     assert abs(gen[Lu, V] / (1e4 * M_weak) - 1) < 0.03
@@ -192,5 +208,5 @@
 print(f"Reference film 4 um, 20 V: bias b = {b:.5f}, hops n = {L/(a*b):.4e}")
 print(f"theta = {transit_formula(L, V)/u_cross(alpha)*1e6:.3f} us")
-print(f"weak-bias M = {1e4*M_weak:.4f} cm2/(V s^alpha)")
+print(f"weak-bias M = {1e4*M_weak:.3e} cm2/(V s^alpha)")
 print(f"current slopes, last film: early {early_slope:.4f}, late {late_slope:.4f}")
 print(f"dln t_T/dln V at fixed L = {slope_V:.4f}; law {-1/alpha:.4f}")
```

The mended program passes:

```
T = 300 K, T0 = 500 K, alpha = 0.600
hop length a = 1.0 nm, attempt rate nu = 1.0e+12 1/s
kT/e = 25.852 mV, C = 1.9820, u_T = 0.2631
L(um) V(V) E(V/um) t_T formula(us) t_T current(us) mu_app(cm2/Vs) M(cm2/V/s^alpha)
  2   10   5.00     12.886     12.990 3.079e-04 1.534e-06
  2   20  10.00      4.122      4.146 4.824e-04 1.522e-06
  4   10   2.50    129.378    130.423 1.227e-04 1.538e-06
  4   20   5.00     40.910     41.151 1.944e-04 1.536e-06
  4   40  10.00     13.086     13.149 3.042e-04 1.523e-06
  8   20   2.50    410.750    413.173 7.745e-05 1.540e-06
  8   40   5.00    129.882    130.506 1.226e-04 1.537e-06
Reference film 4 um, 20 V: bias b = 0.09640, hops n = 4.1492e+04
theta = 155.513 us
weak-bias M = 1.547e-06 cm2/(V s^alpha)
current slopes, last film: early -0.4001, late -1.6003
dln t_T/dln V at fixed L = -1.6551; law -1.6667
dln t_T/dln L at fixed V = 3.3194; law 3.3333
dln t_T/dln L at fixed E = 1.6643; law 1.6667
8 um, 40 V predicted with 2 um, 10 V mobility: 51.958 us
true/predicted transit time = 2.512
mu_app ratio 8 um/2 um at 5 V/um = 0.3981
mu_app ratio 40 V/10 V at 4 um = 2.4798
fraction of carriers collected by t_T = 0.0892
fraction of total external charge passed by t_T = 0.4851
time for 10 % collected = 1.046 t_T
time for 50 % collected = 3.720 t_T
time for 90 % collected = 49.723 t_T
Random-walk thickness exponents of median exit time (60 to 240 sites):
alpha = 0.6: 1.660; alpha = 3: 1.014
alpha = 0.6, slowest rate 0.01 nu: 1.025
PASS
```
